**Even and odd screening by two polarizable sheets**

Two identical sheets a distance d apart, each with in-plane polarizability α, screen potentials of wave number q by the factors ε± = 1 + 2παq[1 ± exp(−qd)] in Gaussian units, with plus for the even mode and minus for the odd mode. The program solves Poisson's equation across two thin slabs, builds the screening matrix from the bare and screened potentials, and diagonalizes it without assuming parity. It asserts that the eigenvectors are even and odd and that the eigenvalues agree with the formula to a relative 2 × 10⁻³; the largest deviation is 3.0 × 10⁻⁴ at a slab thickness of 0.001 Å. It also asserts that the error shrinks about tenfold when the thickness does, and it tests the sheet kernel, the long- and short-wave limits and the screened interactions. For α = 1 Å, d = 3.3 Å and q = 0.1 Å⁻¹ the factors are 2.080 (even) and 1.177 (odd). With slabs as thick as the layer spacing and a normal dielectric constant of 3, the even factor stays near 2.07 but the odd one rises to 2.71. The in-plane model therefore misses most of the odd screening in that case. The value 2.71 assumes a normal response that is local within each slab; if each layer instead polarizes uniformly along the normal, the odd factor rises less.

## Program and output

```python
"""Two identical in-plane polarizable sheets, separated by d, in vacuum.

Result under test (Gaussian units):
    eps_even = 1 + 2 pi alpha q [1 + exp(-q d)]
    eps_odd  = 1 + 2 pi alpha q [1 - exp(-q d)]
alpha: sheet polarizability (length); q: in-plane wave number;
eps: external potential / total potential at the sheets.
Independent road: Poisson's equation across two slabs of finite thickness,
whose screening matrix is diagonalized without assuming any parity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import j0

pi = np.pi


def sheet_factors(q, alpha, d):
    x = np.exp(-q * d)
    return 1 + 2*pi*alpha*q*(1 + x), 1 + 2*pi*alpha*q*(1 - x)


def slab_potentials(q, d, t, eps_plane, eps_normal, eps_substrate=1.0):
    """Finite-volume Poisson solution for two slabs of thickness t.

    Entry (i, j): mean potential in slab i per unit charge spread over slab j.
    The outside half-spaces are treated exactly; the substrate touches slab 1.
    """
    n_slab, n_gap = 40, 400
    gap = d - t
    if gap < 1e-10:
        n_gap = 0
    h = np.concatenate([np.full(n_slab, t/n_slab),
                        np.full(n_gap, gap/max(n_gap, 1)),
                        np.full(n_slab, t/n_slab)])
    weights = np.zeros((len(h), 2))
    weights[:n_slab, 0] = 1/n_slab
    weights[-n_slab:, 1] = 1/n_slab
    in_slab = weights.sum(axis=1) > 0
    plane = np.where(in_slab, eps_plane, 1.0)
    normal = np.where(in_slab, eps_normal, 1.0)
    half = h/(2*normal)
    link = 1/(half[:-1] + half[1:])
    bottom = 1/(half[0] + 1/(eps_substrate*q))
    top = 1/(half[-1] + 1/q)
    bands = np.zeros((3, len(h)))
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = (q**2*plane*h + np.concatenate([[bottom], link])
                + np.concatenate([link, [top]]))
    phi = solve_banded((1, 1), bands, 4*pi*weights)
    return weights.T @ phi


def thin_slab_modes(q, alpha, d, t):
    bare = slab_potentials(q, d, t, 1.0, 1.0)
    full = slab_potentials(q, d, t, 1 + 4*pi*alpha/t, 1.0)
    matrix = bare @ np.linalg.inv(full)
    assert np.allclose(matrix, matrix.T, rtol=1e-5, atol=1e-6)
    values, vectors = np.linalg.eigh((matrix + matrix.T)/2)
    # lower eigenvalue must be odd, upper one even
    assert abs(vectors[0, 0]*vectors[1, 0] + 0.5) < 1e-4
    assert abs(vectors[0, 1]*vectors[1, 1] - 0.5) < 1e-4
    return np.array([values[1], values[0]]), full


# Sheet kernel: transforming (2 pi/q) exp(-q z) back must give 1/distance
for r, z in [(2.0, 3.3), (7.0, 3.3), (4.0, 1.5)]:
    value = quad(lambda k: j0(k*r)*np.exp(-k*z), 0, 40/z, limit=300)[0]
    assert abs(value - 1/np.hypot(r, z)) < 1e-7

# Eigenvalues: slabs of small thickness against the sheet formula
thin = 1e-3
worst = 0.0
for alpha_test, d_test in [(1.0, 3.3), (3.0, 6.0), (0.4, 2.0)]:
    for q_test in (0.03, 0.1, 0.4, 1.0):
        got, _ = thin_slab_modes(q_test, alpha_test, d_test, thin)
        want = np.array(sheet_factors(q_test, alpha_test, d_test))
        worst = max(worst, np.max(np.abs(got/want - 1)))
# tolerance: the remaining error is first order in slab thickness
assert worst < 2e-3
target = np.array(sheet_factors(1.0, 1.0, 3.3))
error_thick = thin_slab_modes(1.0, 1.0, 3.3, 1e-2)[0] - target
error_thin = thin_slab_modes(1.0, 1.0, 3.3, 1e-3)[0] - target
error_ratio = error_thick/error_thin
assert np.all((error_ratio > 8) & (error_ratio < 12))

# Model inputs, in angstrom and eV
alpha, d, q = 1.0, 3.3, 0.1
charge = 1e-4                     # external amplitude on sheet 1, e/angstrom^2
e2 = const.e/(4*pi*const.epsilon_0)*1e10     # eV angstrom
x = np.exp(-q*d)
even, odd = sheet_factors(q, alpha, d)

# Limiting forms, tested on the slab solution
small_q = 0.01
small, _ = thin_slab_modes(small_q, alpha, d, thin)
assert abs((small[0] - 1)/(4*pi*alpha*small_q) - 1) < 0.03
assert abs((small[1] - 1)/(2*pi*alpha*d*small_q**2) - 1) < 0.03
large, _ = thin_slab_modes(3.0, alpha, d, thin)
assert np.all(np.abs(large/(1 + 2*pi*alpha*3.0) - 1) < 3e-3)

# Interactions of charges on the sheets
bare_same = 2*pi*e2/q
bare_other = bare_same*x
w_even = bare_same*(1 + x)/even
w_odd = bare_same*(1 - x)/odd
w_same, w_other = (w_even + w_odd)/2, (w_even - w_odd)/2
_, solved = thin_slab_modes(q, alpha, d, thin)
assert abs(e2*solved[0, 0]/w_same - 1) < 1e-3
assert abs(e2*solved[0, 1]/w_other - 1) < 1e-3

# Response to the charge wave; re-add every charge as a check
energy = charge*np.array([w_same, w_other])
induced = -alpha*q**2*energy/e2
total_charge = induced + np.array([charge, 0.0])
resummed = bare_same*np.array([[1, x], [x, 1]]) @ total_charge
assert np.allclose(resummed, energy, rtol=1e-10)

# Neglected effects, with rough typical inputs
eps_normal, eps_oxide = 3.0, 4.0
alpha_lattice, lattice = 1.6, 2.5
gap_energy, hopping, temperature = 6.0, 0.3, 300.0
breakdown = 10.0


def thick_factors(q_value, normal, substrate=1.0):
    bare = slab_potentials(q_value, d, d, 1.0, 1.0)
    full = slab_potentials(q_value, d, d, 1 + 4*pi*alpha/d, normal, substrate)
    return [u @ bare @ u/(u @ full @ u)
            for u in (np.array([1.0, 1.0]), np.array([1.0, -1.0]))]


thickness_only = thick_factors(q, 1.0)
with_normal = thick_factors(q, eps_normal)
with_substrate = thick_factors(q, eps_normal, eps_oxide)
long_wave = thick_factors(1e-3, eps_normal)
assert abs(long_wave[0] - 1) < 0.03
assert abs(long_wave[1]/eps_normal - 1) < 0.03
with_lattice = sheet_factors(q, alpha_lattice, d)
field_plane = q*energy[0]*100     # 1 V/angstrom = 100 MV/cm
field_gap = abs(4*pi*e2*total_charge[0] - q*energy[0])*100
kT = const.k*temperature/const.e
assert max(field_plane, field_gap) < breakdown

print(f"alpha = {alpha:.1f} A, d = {d:.1f} A, q = {q:.2f} 1/A")
print(f"e^2 = {e2:.4f} eV A")
print(f"q d = {q*d:.3f}, exp(-q d) = {x:.4f}")
print(f"2 pi alpha q = {2*pi*alpha*q:.4f}")
print(f"even screening factor = {even:.4f}")
print(f"odd screening factor = {odd:.4f}")
print(f"single-sheet factor = {1 + 2*pi*alpha*q:.4f}")
for k in (0.01, 0.1, 1.0):
    a, b = sheet_factors(k, alpha, d)
    print(f"q = {k:.2f} 1/A: even {a:.4f}, odd {b:.4f}")
print(f"even length 4 pi alpha = {4*pi*alpha:.2f} A = {0.4*pi*alpha:.3f} nm")
odd_length = np.sqrt(2*pi*alpha*d)
print(f"odd length sqrt(2 pi alpha d) = {odd_length:.2f} A"
      f" = {odd_length/10:.3f} nm")
print(f"small-q forms at q: even {1 + 4*pi*alpha*q:.4f},"
      f" odd {1 + odd_length**2*q**2:.4f}")
print(f"bare interaction, same sheet = {bare_same:.1f} eV A^2")
print(f"bare interaction, other sheet = {bare_other:.1f} eV A^2")
print(f"screened even = {w_even:.1f}, odd = {w_odd:.1f} eV A^2")
print(f"screened, same sheet = {w_same:.1f} eV A^2")
print(f"screened, other sheet = {w_other:.1f} eV A^2")
print(f"external charge on sheet 1 = {charge:.1e} e/A^2")
print(f"potential energy, sheet 1 = {energy[0]:.5f} eV")
print(f"potential energy, sheet 2 = {energy[1]:.5f} eV")
print(f"induced charge, sheet 1 = {induced[0]:.3e} e/A^2")
print(f"induced charge, sheet 2 = {induced[1]:.3e} e/A^2")
print(f"re-added energies = {resummed[0]:.5f}, {resummed[1]:.5f} eV")
print(f"test: slab thickness = {thin:.3f} A, worst relative error"
      f" = {worst:.1e}")
print(f"test: error ratio for 10x thickness: even {error_ratio[0]:.2f},"
      f" odd {error_ratio[1]:.2f}")
print("Neglected effects (rough inputs), factors at the same q:")
print(f"layer thickness {d:.1f} A: even {thickness_only[0]:.3f},"
      f" odd {thickness_only[1]:.3f}")
print(f"and normal constant {eps_normal:.0f}: even {with_normal[0]:.3f},"
      f" odd {with_normal[1]:.3f}")
print(f"and substrate constant {eps_oxide:.0f}: even"
      f" {with_substrate[0]:.3f}, odd {with_substrate[1]:.3f}")
print(f"thick layers, normal constant {eps_normal:.0f}, q = 0.001 1/A:"
      f" even {long_wave[0]:.3f}, odd {long_wave[1]:.3f}")
print(f"sheets with lattice response, alpha = {alpha_lattice:.1f} A:"
      f" even {with_lattice[0]:.3f}, odd {with_lattice[1]:.3f}")
print(f"lattice constant = {lattice:.1f} A, (q a)^2 = {(q*lattice)**2:.3f}")
print(f"in-plane field amplitude = {field_plane:.2f} MV/cm")
print(f"normal field in gap at sheet 1 = {field_gap:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print(f"gap = {gap_energy:.0f} eV, interlayer hopping = {hopping:.1f} eV,"
      f" (hopping/gap)^2 = {(hopping/gap_energy)**2:.4f}")
print(f"T = {temperature:.0f} K, kT = {kT:.4f} eV,"
      f" exp(-gap/2kT) = {np.exp(-gap_energy/(2*kT)):.1e}")
print("OK")
```

Printed output:

```
alpha = 1.0 A, d = 3.3 A, q = 0.10 1/A
e^2 = 14.3996 eV A
q d = 0.330, exp(-q d) = 0.7189
2 pi alpha q = 0.6283
even screening factor = 2.0800
odd screening factor = 1.1766
single-sheet factor = 1.6283
q = 0.01 1/A: even 1.1236, odd 1.0020
q = 0.10 1/A: even 2.0800, odd 1.1766
q = 1.00 1/A: even 7.5149, odd 7.0514
even length 4 pi alpha = 12.57 A = 1.257 nm
odd length sqrt(2 pi alpha d) = 4.55 A = 0.455 nm
small-q forms at q: even 2.2566, odd 1.2073
bare interaction, same sheet = 904.8 eV A^2
bare interaction, other sheet = 650.5 eV A^2
screened even = 747.7, odd = 216.1 eV A^2
screened, same sheet = 481.9 eV A^2
screened, other sheet = 265.8 eV A^2
external charge on sheet 1 = 1.0e-04 e/A^2
potential energy, sheet 1 = 0.04819 eV
potential energy, sheet 2 = 0.02658 eV
induced charge, sheet 1 = -3.347e-05 e/A^2
induced charge, sheet 2 = -1.846e-05 e/A^2
re-added energies = 0.04819, 0.02658 eV
test: slab thickness = 0.001 A, worst relative error = 3.0e-04
test: error ratio for 10x thickness: even 10.10, odd 10.08
Neglected effects (rough inputs), factors at the same q:
layer thickness 3.3 A: even 2.022, odd 1.128
and normal constant 3: even 2.072, odd 2.713
and substrate constant 4: even 3.022, odd 2.880
thick layers, normal constant 3, q = 0.001 1/A: even 1.013, odd 2.995
sheets with lattice response, alpha = 1.6 A: even 2.728, odd 1.283
lattice constant = 2.5 A, (q a)^2 = 0.062
in-plane field amplitude = 0.48 MV/cm
normal field in gap at sheet 1 = 0.72 MV/cm
rough breakdown field = 10 MV/cm
gap = 6 eV, interlayer hopping = 0.3 eV, (hopping/gap)^2 = 0.0025
T = 300 K, kT = 0.0259 eV, exp(-gap/2kT) = 4.0e-51
OK
```
